Question

Why does the cusp condition lead to explicitly correlated triples?

In explicitly correlated coupled-cluster theory I add to the cluster operator a fixed term that multiplies each occupied pair by a correlation factor f(r₁₂), with coefficient 1/2 for singlet and 1/4 for triplet pairs. That supplies the cusp belonging to the reference determinant |0⟩. But exp(T)|0⟩ also contains excited determinants. What has to be added so that they get their cusp too? Does it involve triple excitations, and do those bring new amplitudes to optimise? I would like to see it worked out for lithium.

Answer

Let the geminal operator R act on occupied–virtual and virtual–virtual pairs as well, and move it through exp(T). The commutators give extra doubles, triples and, for four or more electrons, quadruples, all fixed by the amplitudes already in T.

1. Premises and notation

Use atomic units and the nonrelativistic Hamiltonian with a fixed nucleus. Write the electron repulsion as λ/r₁₂, where λ counts orders and has the physical value 1.

The orbital basis is a finite orthonormal set of spin orbitals built from Gaussians. Its occupied members are i, j, k, its virtual members are a, b, c, and p, q are either. A complementary set completes the one-electron space, and A, B label any unoccupied function, virtual or complementary. In an operator string a label stands for an annihilator and a daggered label for a creator. Σ runs freely over every label that occurs twice in a term.

The orbital part of the wave function is Φ = exp(T)|0⟩, with T = T₁ + T₂ and

T₁ = Σ t(a;i) a† i,   T₂ = ¼ Σ t(ab;ij) a† b† j i.   (1)

The doubles amplitudes are antisymmetric in each index pair. Φ is a finite sum of products of Gaussians, so it is smooth.

2. The cusp condition

Let electrons 1 and 2 approach each other at a fixed midpoint, away from the nucleus and the other electrons. Expand the wave function in spherical harmonics of their relative position, with r = r₁₂, and take the waves l = 0 and l = 1 to have the radial form

r^l (u₀ + u₁r + …).

The coefficients depend on the midpoint, the spins and the other electrons. I call u₁ the kink. A smooth function has no kink, because its partial waves are r^l times a series in r².

The reduced mass is 1/2, so the relative kinetic energy is −∇². It annihilates the u₀ term. Acting on the u₁ term it gives

−[(l+1)(l+2) − l(l+1)] u₁ r^(l−1) = −2(l+1) u₁ r^(l−1).

The repulsion gives λu₀ r^(l−1). The remaining terms of the Schrödinger equation are regular at r = 0 and do not contribute at this power. The two contributions must cancel:

u₁ = λu₀/(2l + 2).   (2)

By antisymmetry, the singlet component of the pair is even in the relative position and starts with l = 0. The triplet component is odd and starts with l = 1. Equation (2) therefore gives the coefficients 1/2 and 1/4.

3. An operator that supplies the kink

Let Π exchange the two spins. The singlet and triplet projectors are P_s = (1 − Π)/2 and P_t = (1 + Π)/2. Define

g₁₂ = λ f(r₁₂)(½P_s + ¼P_t) = λ f(r₁₂)(3/8 − Π/8),   (3)

with f(r) = −exp(−γr)/γ = −1/γ + r − … and a fixed γ > 0. Multiplying a smooth wave r^l(u₀ + O(r²)) by f produces the term u₀r^(l+1). The spin projectors attach the coefficient demanded by (2), so g₁₂Φ has the required kink for both spin couplings.

Next remove the parts that put an electron into an occupied orbital or both electrons into virtual orbitals. With O and V the one-electron projectors on those two spaces, set

Q₁₂ = (1 − O₁)(1 − O₂) − V₁V₂.   (4)

This leaves the kink unchanged. Every term of 1 − Q₁₂ = O₁ + O₂ − O₁O₂ + V₁V₂ projects at least one electron on a finite set of orbitals. Applied to g₁₂ times an orbital product, it gives a finite sum of products of one-electron functions. These are orbitals, or orbitals multiplied by a convolution of f with a product of orbitals. Such a convolution is smooth, since all derivatives can be put on the Gaussians.

Now sum Q₁₂g₁₂ over all electron pairs. On functions within the orbital basis, such as Φ, this sum is

R = ¼ Σ w(AB;pq) A† B† q p,   (5)

w(AB;pq) = ⟨AB|Q₁₂g₁₂|pq⟩ − ⟨AB|Q₁₂g₁₂|qp⟩.

No occupied creator appears, because of (4). The terms belonging to pairs other than (1,2) are smooth at the coalescence considered, since no third electron is there. Hence Ψ = (1 + R)Φ satisfies

u₁[Ψ] = u₁[RΦ] = λu₀[Φ]/(2l + 2),   l = 0, 1.   (6)

This is the form in which I impose the cusp: the value u₀ is that of the orbital part. The further term λu₀[RΦ]/(2l + 2), which (2) would demand of Ψ itself, is left out by premise.

Sorting (5) by the pair that is annihilated gives R = R_oo + R_ov + R_vv, with

R_oo = ¼ Σ w(AB;ij) A† B† j i,
R_ov = ½ Σ w(AB;ka) A† B† a k,
R_vv = ¼ Σ w(AB;ab) A† B† b a.

R_oo is the term in your question. The other two vanish on |0⟩, but they act on the excited determinants in Φ.

4. Moving R through exp(T)

Write RΦ = exp(T) [exp(−T) R exp(T)]|0⟩. Unoccupied creators and occupied annihilators commute with T, so the transformation leaves them unchanged. For a virtual annihilator the anticommutation rules give

X_a = [a,T] = Σ t(a;i) i + ½ Σ t(ac;ij) c† j i.   (7)

X_a commutes with T, so the commutator series stops: exp(−T) a exp(T) = a + X_a. Using a|0⟩ = 0, the annihilator pairs in R_ov and R_vv become

(a + X_a) k|0⟩ = X_a k|0⟩,

(b + X_b)(a + X_a)|0⟩ = [½ Σ t(ab;ij) j i + X_b X_a]|0⟩.

The first term in the last bracket is the anticommutator of b with X_a. In it both annihilators of R_vv are contracted with the same T₂.

No virtual annihilator remains, so the result is a pure excitation operator S acting on |0⟩. Insert (7) and sort by the number of creators:

RΦ = exp(T) S|0⟩,   S = S₂ + S₃ + S₄.   (8)

The doubles are S₂ = ¼ Σ s(AB;ij) A† B† j i, with

s(AB;ij) = w(AB;ij)
  + Σ [w(AB;aj) t(a;i) + w(AB;ia) t(a;j)]
  + ½ Σ w(AB;ab) t(ab;ij)
  + Σ w(AB;ab) t(a;i) t(b;j).   (9)

The four lines are R_oo, [R_ov,T₁], the doubly contracted part of [R_vv,T₂], and ½[[R_vv,T₁],T₁]. The singly contracted part of [R_vv,T₂] keeps a virtual annihilator and vanishes on |0⟩.

The triples have two sources. One is the T₂ part of X_a k, where j i k = k j i. The other is the two T₁T₂ cross terms of X_b X_a, which become equal on relabelling a ↔ b, because w and the operator product both change sign. Together they give

S₃ = ¼ Σ [w(AB;ka) + Σ w(AB;ba) t(b;k)] t(ac;ij) A† B† c† k j i.   (10)

This is [R_ov,T₂] + [[R_vv,T₁],T₂]. The remaining part of X_b X_a gives the quadruples S₄ = ½[[R_vv,T₂],T₂].

S and T are both excitation operators and commute. Therefore

Ψ = exp(T)(1 + S)|0⟩ = exp(T + S)|0⟩ + O(S²).   (11)

To first order in S, the cusp (6) is thus obtained by adding S to the cluster operator. For three electrons S₄ and S² vanish on |0⟩, since each removes at least four electrons. The two forms in (11) are then identical.

5. The second-order triples cusp

Take |0⟩ to be the unrestricted Hartree–Fock determinant of the basis, with an energy stationary under all occupied–virtual rotations of the spin orbitals, and count orders as in Møller–Plesset theory. The mean-field potential in that partitioning has no 1/r₁₂ singularity and leaves (2) unchanged. T₂ starts at order λ. T₁ starts at λ² by Brillouin's theorem, and orbital triples T₃ would also start at λ². R is of order λ by (3), so its commutators with T₁ or T₃ start at λ³.

At first order, S is R_oo. At second order it consists of the third line of (9) and the singly contracted commutator

[R_ov,T₂] = ¼ Σ w(AB;ka) t(ac;ij) A† B† c† k j i,   (12)

both evaluated with the first-order amplitudes. In (12), T₂ lifts electrons from i and j into a and c. The geminal then correlates the electron in a with a third electron in k, while the one in c looks on.

To see that these triples are needed, take three electrons. By (6), the second-order kink at r₁₂ = 0 is fixed by u₀ of T₂|0⟩. As a function of electron 3, it is a combination of basis orbitals and splits into an occupied part and a virtual part.

A geminal double excitation is an antisymmetrised product of a pair function and one occupied orbital. Its kink at r₁₂ = 0 comes from the terms with electrons 1 and 2 in the pair function, and these have electron 3 in the occupied orbital. Doubles therefore contribute nothing to the virtual part. Orbital triples are smooth, and the product T₁R_oo is of third order.

In (12) the onlooker is virtual, so this term supplies the whole virtual part. Multiplying it by a free coefficient would multiply that part of the kink by the same number. Wherever the part is nonzero, (6) forces the coefficient to be 1. Once f and Q₁₂ are chosen, the explicitly correlated triples contain no adjustable parameter.

6. Lithium

A triple excitation needs three electrons, so Li is the smallest neutral atom that has one. Steps 1 to 4 hold for any orthonormal Gaussian orbitals and any amplitudes, and I apply them to a small model with Z = 3 and λ = 1.

Take three s Gaussians exp(−ζr²) centred on the nucleus, with assumed exponents ζ = 2, 0.05 and 0.5 bohr⁻². Schmidt orthonormalisation in that order gives a core orbital φ₁, a valence orbital φ₂ and a virtual orbital φ₃. Keep one excitation, that of the core pair:

Φ = |φ₁α φ₁β φ₂α| + t |φ₃α φ₃β φ₂α|.

Let h be the kinetic plus nuclear-attraction energy of an orbital, and J and K the Coulomb and exchange integrals. By the Slater–Condon rules the two determinants are coupled by K₁₃ = 0.0615 hartree, and their energies differ by

Δ = 2(h₃ − h₁) + J₃₃ − J₁₁ + 2(J₂₃ − J₁₂) − K₂₃ + K₁₂ = 5.72 hartree.

Projecting the Schrödinger equation on the two determinants gives K₁₃ + Δt − K₁₃t² = 0. The root of lower energy is

t = [Δ − √(Δ² + 4K₁₃²)]/(2K₁₃) = −0.0107.

For spins α, β, α on electrons 1, 2, 3, expanding the determinants gives

√6 Φ = φ₁(r₂)[φ₁(r₁)φ₂(r₃) − φ₂(r₁)φ₁(r₃)]
  + t φ₃(r₁)φ₃(r₂)φ₂(r₃)
  − t φ₂(r₁)φ₃(r₂)φ₃(r₃).   (13)

The pair (1,2) is occupied–occupied in the first line, virtual–virtual in the second and occupied–virtual in the third. The three lines thus receive their kinks from R_oo, [R_vv,T₂] and [R_ov,T₂], respectively. For l = 0, each kink is half the value of its line at coalescence, divided by √6. The geminal exponent, assumed to be γ = 1 bohr⁻¹, drops out because f′(0) = 1.

Let electrons 1 and 2 meet at 1.5 bohr from the nucleus, with electron 3 at 1 bohr from it. There u₀[Φ] = −5.06 × 10⁻⁵ in atomic units, and the model gives:

• Reference geminals R_oo: kink −2.75 × 10⁻⁵, so that u₁/u₀[Φ] = 0.543 bohr⁻¹.

• Adding the doubles [R_vv,T₂]: further kink −2.89 × 10⁻⁶, so that u₁/u₀[Φ] = 0.600 bohr⁻¹.

• Adding the triples [R_ov,T₂]: further kink 5.08 × 10⁻⁶, so that u₁/u₀[Φ] = 0.500 bohr⁻¹.

With all the doubles included, the model still misses the value 1/2 at this point. The triples (12), built from the same amplitude t, supply the difference.